\section*{Fast-Ion Stopping from an Undamped Plasmon Pole with Free-Electron Dispersion}

\section{The missing upper limit}

A fast ion in a solid drives the plasma oscillation of the electrons and loses energy to it. Suppose that the oscillation has the same frequency $\omega_p$ at every wave number $k$. The energy loss is then proportional to $\int dk/k$, starting at $k=\omega_p/v$ for an ion of speed $v$, and nothing ends the integral: the stopping is infinite. An upper limit put in by hand makes it finite but leaves the answer to the choice. Cutting at $k=2v$ instead of $k=v$ (in atomic units) adds $\ln 2=0.69$ to the logarithm, which is 14\% of the value 4.99 found below for a 1~MeV proton in InP.

The cure is to let the pole follow the recoil energy of a free electron, $k^2/2$, at large $k$. The upper limit then follows from the response itself.

\section{Assumptions and theorem}

Hartree atomic units are used ($\hbar=m=e=4\pi\varepsilon_0=1$, with $m$ the electron mass). The assumptions are these.

(A1) A point charge $Z$, much heavier than an electron, moves on a straight line at constant nonrelativistic velocity $\mathbf v$.

(A2) The medium is uniform, isotropic and initially in its ground state. It responds linearly, with total potential equal to external potential divided by $\varepsilon(k,\omega)$. Fields vary as $e^{i(\mathbf k\cdot\mathbf r-\omega t)}$.

(A3) The response has one undamped pole,
\begin{equation}
\frac1{\varepsilon(k,\omega)}=1+\frac{\omega_p^2}{(\omega+i0)^2-\omega_k^2},\qquad \omega_p^2=4\pi n, \label{pole}
\end{equation}
where $n$ is the density of the electrons that take part.

\paragraph{Theorem.} Let $S$ be the energy lost per unit length.

(a) If $\omega_k^2=\omega_p^2+k^4/4$, then for $v^2>\omega_p$
\begin{equation}
S=\frac{Z^2\omega_p^2}{v^2}\,\operatorname{arccosh}\frac{v^2}{\omega_p}, \label{main}
\end{equation}
and $S=0$ for $v^2\le\omega_p$.

(b) If $\omega_k$ is any positive continuous function with $\omega_k\to\omega_p$ for $k\to0$ and $\omega_k/k^2\to\tfrac12$ for $k\to\infty$, then for $v\to\infty$
\begin{equation}
S=\frac{Z^2\omega_p^2}{v^2}\left[\ln\frac{2v^2}{\omega_p}+o(1)\right]. \label{asym}
\end{equation}

With units restored, the leading form is
\begin{equation}
S\simeq\frac{Z^2e^2}{4\pi\varepsilon_0}\,\frac{\omega_p^2}{v^2}\,\ln\frac{2mv^2}{\hbar\omega_p}.
\end{equation}
The logarithm of $2mv^2/\hbar\omega_p$ is thus a high-speed limit that does not depend on the dispersion between the two ends. At finite speed the dispersion matters, and (\ref{main}) is derived for the one in case (a).

\section{Lemma 1: the force on the ion}

\paragraph{Lemma 1.} Under (A1) and (A2),
\begin{equation}
S=\frac{2Z^2}{\pi v^2}\int_0^\infty\frac{dk}{k}\int_0^{kv}d\omega\;\omega\,\operatorname{Im}\frac{-1}{\varepsilon(k,\omega)}. \label{lind}
\end{equation}

\paragraph{Proof.} The charge density $Z\delta(\mathbf r-\mathbf vt)$ has the external potential $(4\pi Z/k^2)e^{-i\mathbf k\cdot\mathbf vt}$ at wave vector $\mathbf k$, so its frequency is $\omega=\mathbf k\cdot\mathbf v$. The induced potential is the total minus the external one:
\begin{equation}
\phi(\mathbf r,t)=\int\!\frac{d^3k}{(2\pi)^3}\frac{4\pi Z}{k^2}\left[\frac1{\varepsilon(k,\mathbf k\cdot\mathbf v)}-1\right]e^{i\mathbf k\cdot(\mathbf r-\mathbf vt)}.
\end{equation}
The force along $\mathbf v$ is $-Z\,\partial_\parallel\phi$ at $\mathbf r=\mathbf vt$, and $S$ is minus this force:
\begin{equation}
S=Z^2\int\!\frac{d^3k}{(2\pi)^3}\frac{4\pi}{k^2}\,ik_\parallel\left[\frac1{\varepsilon(k,k_\parallel v)}-1\right]. \label{force}
\end{equation}
A real response requires $\varepsilon(k,-\omega)=\varepsilon(k,\omega)^*$. The real part of the bracket is therefore even in $k_\parallel$ and cancels against the odd factor $k_\parallel$. The imaginary part contributes $i\cdot i\operatorname{Im}(1/\varepsilon)=\operatorname{Im}(-1/\varepsilon)$. Now write $d^3k=2\pi k^2\,dk\,d\mu$ with $k_\parallel=k\mu$, and set $\omega=kv\mu$, so that $d\mu=d\omega/(kv)$ and $k_\parallel=\omega/v$:
\begin{equation}
S=\frac{8\pi^2Z^2}{8\pi^3}\int_0^\infty\!dk\int_{-kv}^{kv}\frac{d\omega}{kv}\,\frac{\omega}{v}\,\operatorname{Im}\frac{-1}{\varepsilon}.
\end{equation}
The integrand is even in $\omega$, being a product of two odd functions. Twice the positive half gives (\ref{lind}). $\square$

\section{Lemma 2: reduction to an interval of wave numbers}

\paragraph{Lemma 2.} With (A3) in addition,
\begin{equation}
S=\frac{Z^2\omega_p^2}{v^2}L,\qquad L=\int_{\omega_k<kv}\frac{dk}{k}. \label{L}
\end{equation}

\paragraph{Proof.} Partial fractions give
\begin{equation}
\frac1\varepsilon=1+\frac{\omega_p^2}{2\omega_k}\left[\frac1{\omega-\omega_k+i0}-\frac1{\omega+\omega_k+i0}\right].
\end{equation}
Since $\operatorname{Im}\,(x+i0)^{-1}=-\pi\delta(x)$, the loss function at $\omega>0$ is
\begin{equation}
\operatorname{Im}\frac{-1}{\varepsilon}=\frac{\pi\omega_p^2}{2\omega_k}\,\delta(\omega-\omega_k). \label{loss}
\end{equation}
In (\ref{lind}) the factor $\omega$ cancels $\omega_k$. The frequency integral is $\pi\omega_p^2/2$ if $\omega_k<kv$ and zero if $\omega_k>kv$. Multiplication by $2Z^2/(\pi v^2)$ gives (\ref{L}). $\square$

The pole strength is not free. At very high frequency electrons respond as free particles, so $1/\varepsilon\to1+\omega_p^2/\omega^2$ at each $k$. This fixes the numerator of (\ref{pole}), and by (\ref{loss}) it is equivalent to the sum rule $\int_0^\infty\omega\operatorname{Im}(-1/\varepsilon)\,d\omega=\pi\omega_p^2/2$.

\paragraph{The same result in time.} The sharp condition $\omega_k<kv$ can be seen without delta functions in frequency. The kernel $-\omega_p^2\sin(\omega_kt)/\omega_k$ for $t>0$ has the transform $1/\varepsilon-1$, because $\int_0^\infty\sin(at)e^{-st}dt=a/(a^2+s^2)$ with $s=-i(\omega+i0)$. Put it into (\ref{force}). The angular integral is
\begin{equation}
\int_{-1}^1i\mu e^{i\mu x}d\mu=-2\int_0^1\mu\sin(\mu x)\,d\mu=-2j_1(x),
\end{equation}
with $x=kvt$ and $j_1(x)=\sin x/x^2-\cos x/x$. Hence
\begin{equation}
S=\frac{2Z^2\omega_p^2}{\pi}\int_0^\infty\!dk\,\frac{k}{\omega_k}\int_0^\infty\!dt\,j_1(kvt)\sin(\omega_kt). \label{time}
\end{equation}
As $j_1$ contains the frequencies $\mu kv$ with $0<\mu<1$ and no others, the time integral is $\pi\omega_k/(2k^2v^2)$ for $\omega_k<kv$ and zero for $\omega_k>kv$. This returns (\ref{L}).

Equation (\ref{time}) was integrated numerically for $\omega_p=0.5$ and $v=1.2$, with a slow decay $e^{-0.004t}$ so that the time integral can be cut at a finite time. Relative to the weight $dk/k$ in (\ref{L}), it gave 0.003 at $k=0.3$, 0.994 at $k=1$ and 0.001 at $k=3$. These points lie below, inside and above the allowed interval, where (\ref{L}) requires 0, 1 and 0.

\section{Proof of the theorem}

\paragraph{Part (a).} Both sides of $\omega_k<kv$ are positive, so it may be squared:
\begin{equation}
k^4-4v^2k^2+4\omega_p^2<0. \label{quad}
\end{equation}
This is a quadratic in $k^2$ with roots
\begin{equation}
k_\pm^2=2v^2\pm2\sqrt{v^4-\omega_p^2}.
\end{equation}
For $v^2\le\omega_p$ the left side of (\ref{quad}) is never negative, and $S=0$. For $v^2>\omega_p$ the allowed set is $k_-<k<k_+$. The product of the roots is $k_+^2k_-^2=4\omega_p^2$, so $k_+k_-=2\omega_p$ and
\begin{equation}
\frac{k_+}{k_-}=\frac{k_+^2}{k_+k_-}=\frac{v^2+\sqrt{v^4-\omega_p^2}}{\omega_p}=X+\sqrt{X^2-1},
\end{equation}
with $X=v^2/\omega_p$. The logarithm of the right side is $\operatorname{arccosh}X$, which proves (\ref{main}).

\paragraph{Part (b).} Choose $0<\delta<1$. By assumption there are $k_1<k_2$ such that $\omega_k$ lies between $(1\mp\delta)\omega_p$ for $k<k_1$ and between $(1\mp\delta)k^2/2$ for $k>k_2$. On $[k_1,k_2]$ the continuous function $\omega_k/k$ is bounded, so for large enough $v$ this whole stretch is allowed. Take $v$ also large enough that $(1+\delta)\omega_p/v<k_1$ and $2v/(1+\delta)>k_2$. The upper bounds on $\omega_k$ show that the allowed set contains
\begin{equation}
\frac{(1+\delta)\omega_p}{v}<k<\frac{2v}{1+\delta},
\end{equation}
and the lower bounds show that it is contained in the same interval with $\delta$ replaced by $-\delta$. Therefore
\begin{equation}
-2\ln(1+\delta)\le L-\ln\frac{2v^2}{\omega_p}\le-2\ln(1-\delta).
\end{equation}
Since $\delta$ can be made as small as desired, the difference tends to zero. $\square$

\section{Meaning and limiting cases}

\paragraph{The two ends.} At high speed $k_-\to\omega_p/v$. Smaller wave numbers see the ion pass so slowly that the electrons follow without taking up energy. The upper end, $k_+\to2v$, is the largest momentum that a heavy particle can give to an electron at rest, and $k_+^2/2=2v^2$ is the energy transferred in that head-on collision.

\paragraph{Equal halves.} Because $k_+k_-=2\omega_p$, the wave number $k_c=\sqrt{2\omega_p}$ is the geometric mean of the limits and halves $L$ in case (a). At $k_c$ the terms $\omega_p^2$ and $k^4/4$ are equal. The wave numbers below $k_c$, where the plasma term dominates the pole, and those above it, where the recoil term dominates, therefore contribute equally to the energy loss in this model. The point $k_c$ does not mark the end of the plasmon in a real electron gas, where the plasmon can merge with electron--hole excitations at a smaller $k$.

\paragraph{High speed.} Expanding the square root,
\begin{equation}
\operatorname{arccosh}X=\ln2X+\ln\frac{1+\sqrt{1-X^{-2}}}{2}\simeq\ln2X-\frac1{4X^2}.
\end{equation}
This small correction belongs to case (a). For $\omega_k=\omega_p+k^2/2$ the limits are $k_\pm=v\pm\sqrt{v^2-2\omega_p}$, again with product $2\omega_p$. Then $k_+\simeq2v(1-\omega_p/2v^2)$, and $L=\ln(k_+^2/2\omega_p)\simeq\ln2X-1/X$. The leading logarithm is shared, but the correction is not.

\paragraph{Threshold.} Near $X=1$, $\cosh L=X$ gives $1+L^2/2\simeq X$, so $L\simeq\sqrt{2(X-1)}$. The threshold is the lowest phase speed $\omega_k/k$, reached at $k_c$. It is a property of the single pole. An electron gas also has electron--hole excitations of low energy, which (\ref{pole}) leaves out, so (\ref{main}) should not be used for slow ions.

\section{Two corrections to the pole}

\paragraph{Electron motion.} Electrons in a degenerate gas with Fermi speed $v_F$ are not at rest. In the random-phase approximation an electron of momentum $\mathbf q$ that takes up $\mathbf k$ gains $\Delta=\mathbf q\cdot\mathbf k+k^2/2$, and
\begin{equation}
\varepsilon=1-\frac{4\pi n}{k^2}\left\langle\frac{2\Delta}{\omega^2-\Delta^2}\right\rangle,
\end{equation}
where the average runs over the Fermi sphere. For small $k$ the fraction is $2\Delta/\omega^2+2\Delta^3/\omega^4+\dots$. Isotropy gives $\langle\Delta\rangle=k^2/2$ and
\begin{equation}
\langle\Delta^3\rangle\simeq\tfrac32k^2\langle(\mathbf q\cdot\mathbf k)^2\rangle=\tfrac12k^4\langle q^2\rangle,\qquad\langle q^2\rangle=\tfrac35v_F^2.
\end{equation}
The zero of $\varepsilon$ then obeys $\omega^2=\omega_p^2(1+k^2\langle q^2\rangle/\omega^2)$. To order $k^2$ this is $\omega_p^2+\beta^2k^2$ with $\beta^2=\tfrac35v_F^2$.

If $\beta^2k^2$ is added to $\omega_k^2$ at all $k$, (\ref{quad}) keeps its form with $v^2$ replaced by $v^2-\beta^2$. Thus $L=\operatorname{arccosh}[(v^2-\beta^2)/\omega_p]$, lower by about $\beta^2/v^2$. This is an estimate, since a coefficient found at small $k$ is also used near $k_+$.

\paragraph{Damping.} Replace $(\omega+i0)^2$ by $\omega(\omega+i\gamma)$. For a fast ion and $\gamma\ll\omega_p$ the main change is at the lower limit, which becomes $\omega/v$ averaged over the broadened line at $\omega_p$. So $L$ falls by the mean of $\ln(\omega/\omega_p)$, weighted with $\omega\operatorname{Im}(-1/\varepsilon)$. With $\omega=\omega_pe^u$ and $g=\gamma/2\omega_p$, the part even in $u$ is
\begin{equation}
\frac{g}{\pi}\int_{-\infty}^{\infty}\frac{u\sinh u}{\sinh^2u+g^2}\,du\;\simeq\;\frac g\pi\cdot\frac{\pi^2}{2}=\frac{\pi\gamma}{4\omega_p}. \label{damp}
\end{equation}
The line is broadened symmetrically in $u$ apart from a factor $e^u$, which favours high frequencies, and these require a larger $k$.

The double integral (\ref{lind}) was evaluated with this damped function for $\omega_p=0.5$, $v=1.2$. It gave $L=1.7038$ at $\gamma=0.010$ and 1.7115 at $\gamma=0.005$. Linear extrapolation to $\gamma=0$ gives 1.7193, and (\ref{main}) also gives 1.7193.

\section{Protons of 1 MeV in InP}

Proton implantation can raise the resistivity of regions of InP, by an amount that depends on doping and dose. An energy of 1~MeV is taken as the example. The lattice constant is taken as 0.587~nm, a rough value, with four formula units per cell and eight valence electrons in each:
\begin{equation}
n=\frac{4\times8}{(0.587\ \mathrm{nm})^3}=158\ \mathrm{nm^{-3}},\qquad\hbar\omega_p=14.8\ \mathrm{eV}.
\end{equation}
The proton speed is 6.33 atomic units and $2mv^2=2180$~eV. Hence
\begin{equation}
L=\ln\frac{2180}{14.8}=4.99.
\end{equation}
Equation (\ref{main}) agrees to better than $10^{-4}$, as expected for $X=73.7$. The wave numbers run from 1.62 to 239~nm$^{-1}$, with the halving point at 19.7~nm$^{-1}$. In atomic units $\omega_p=v^2/X=40.0/73.7=0.543$, and
\begin{equation}
S=\frac{0.543^2}{40.0}\times4.99=0.0368\ \mathrm{Hartree/bohr}=18.9\ \mathrm{eV/nm}.
\end{equation}

\paragraph{Inner shells.} This is the valence part of the stopping and not the total. The inner shells were estimated by applying (\ref{main}) locally to the nonrelativistic Hartree--Fock densities $n_c(r)$ of In$^{3+}$ and P$^{5+}$, with $N$ formula units per volume:
\begin{equation}
S_c=\frac{4\pi N}{v^2}\sum_{\rm ions}\int d^3r\,n_c\,\operatorname{arccosh}\frac{v^2}{\chi\sqrt{4\pi n_c}},
\end{equation}
where regions below threshold contribute nothing. The choice $\chi=1$ gives 44.8~eV/nm. The choice $\chi=\sqrt2$, which raises the local frequency as a rough allowance for binding, gives 36.2~eV/nm. A scalar-relativistic density for In$^{3+}$ lowers these two values by about 0.2 and 0.15~eV/nm, so their last digits are not significant. The spread shows the sensitivity to $\chi$ and is not an error bar. The estimated total is 55 to 64~eV/nm, about three times the valence part. At 0.5~MeV it is 2.4 to 2.8 times the valence part, and at 2~MeV 3.5 to 3.9 times. These ratios are probably too high. Equation (\ref{main}) leaves out the motion of the electrons, which is a small effect for the valence electrons but not for the fast electrons of the cores. With the full random-phase logarithm of the local density in place of (\ref{main}) and $\chi=1$, the ratios at 0.5, 1 and 2~MeV fall from 2.8, 3.4 and 3.9 to 2.2, 2.8 and 3.3. The Bethe formula, with mean excitation energies of about 488~eV for In and 173~eV for P and no shell corrections, gives about 1.9, 2.8 and 3.4 times the valence part at 0.5, 1 and 2~MeV, though it is itself rough at the lowest of these energies. The path on which a proton slows from 2 to 0.5~MeV, computed from the valence stopping alone, would be too long by a factor of roughly 3. Integrating $dE/S$ over this range gives 3.0 with the Bethe estimate and 3.1 to 3.5 with the two local estimates based on (\ref{main}).

\paragraph{Smaller effects.} Each of the following is changed alone, and percentages refer to $L=4.99$. A plasmon width of 4~eV, a rough value, lowers $L$ by 0.20, or 4\%; the leading estimate (\ref{damp}) is 0.21. Binding of the valence electrons raises the pole at $k=0$ to $\omega_0$, with $\hbar\sqrt{\omega_0^2-\omega_p^2}$ as a mean excitation energy. The fit that follows makes this energy 5.0~eV, well above the band gap of about 1.3~eV. Setting $1/\varepsilon(0,0)=1-\omega_p^2/\omega_0^2$ equal to the inverse of a rough optical dielectric constant, 9.6, lowers $L$ by $-\tfrac12\ln(1-1/9.6)=0.055$, or 1\%. Electron motion, with $\beta^2=0.470$, lowers it by 0.012, or 0.2\%. The zero of the random-phase $\varepsilon$ at $k=0.05$ gives $\beta^2=0.471$.

Linear response requires a small $Z/v$, here 0.16. Bloch's correction for close collisions, about $-1.2(Z/v)^2$, lowers $L$ by 0.03, which is more than electron motion does. Another correction, odd in $Z$, raises the stopping of a positive charge and can be of similar size, so 0.03 is not the net error of linear response. Nonrelativistic motion requires a small $v^2/c^2$, here 0.002. A nucleus of charge $Z_2$ and mass $M$ receives momentum in proportion to $Z_2$ and energy in proportion to $Z_2^2/M$. Summed over In and P and divided by the eight valence electrons, this gives a ratio of 0.002 before the logarithms are compared.

\paragraph{Lower energies.} Since $X$ is proportional to the proton energy, the model's threshold lies at $1\ \mathrm{MeV}/73.7=13.6$~keV. Its zero stopping below that energy is a failure of the single pole, so the last part of a proton's path in InP needs another description. The assumption of linear response is lost at a higher energy than this threshold, since $Z/v$ already reaches 1 at 25~keV. The program prints the valence and inner-shell stopping at 0.5, 1 and 2~MeV, all far above this threshold.

\section*{Numbers as computed}
\begin{verbatim}
TEST CASE: wp = 0.50 Hartree, v = 1.20 a.u.
time-domain share at k = 0.3 /bohr: 0.0029
time-domain share at k = 1.0 /bohr: 0.9943
time-domain share at k = 3.0 /bohr: 0.0006
sum rule, integral / (pi wp^2/2): 1.000000
log at width 0.010 Hartree: 1.70375
log at width 0.005 Hartree: 1.71151
log extrapolated to zero width: 1.71927
log from arccosh formula: 1.71933
threshold speed squared from scan: 0.50000 a.u.
INP EXAMPLE, proton energy: 1.0 MeV
lattice constant (rough): 0.587 nm
valence electrons per formula unit: 8
valence density: 158.21 per nm^3
plasmon energy: 14.77 eV
proton speed: 6.3268 a.u.
2 m v^2: 2178.5 eV
v^2/wp: 73.747
lower wave-number limit: 1.6212 /nm
upper wave-number limit: 239.11 /nm
wave number halving the log: 19.689 /nm
log, arccosh formula: 4.993745
log, ln(2 v^2/wp): 4.993791
log by root search, sum of squares: 4.993745
log by root search, wp + k^2/2: 4.980092
log by root search, with electron motion: 4.981923
valence stopping: 18.900 eV/nm
valence stopping: 0.03675 Hartree/bohr
NEGLECTED EFFECTS at 1.0 MeV
Fermi speed: 0.8854 a.u.
beta^2 = 3 vF^2/5: 0.4704 a.u.
beta^2 from random-phase plasmon: 0.4714 a.u.
change of log, electron motion: -0.0118
optical dielectric constant (rough): 9.6
change of log, band gap: -0.0550
plasmon width (rough): 4.0 eV
change of log, damping: -0.1961
Born parameter Z/v: 0.1581
relativity, v^2/c^2: 0.00213
nuclear/valence prefactor ratio: 0.00193
core electrons counted, In3+ and P5+: 46.000, 10.000
STOPPING in eV/nm: valence; core estimate; core with sqrt(2) binding
0.5 MeV: 32.55; 58.25; 45.72
1.0 MeV: 18.90; 44.75; 36.21
2.0 MeV: 10.76; 31.15; 26.74
\end{verbatim}
